# Exchange Energy of an Ideal Two-Dimensional Electron Gas: test program

```python
"""Exchange energy per electron of an ideal unpolarised 2D electron gas.

Result under test (Rydberg units: hbar = 1, 2m = 1, e^2 = 2, energy in Ry):
    eps_x = -8 kF/(3 pi) = -(8/3) sqrt(2 n/pi),   kF = sqrt(2 pi n)
n   : electrons per unit area (both spins, one valley), T = 0
r_s : 1/sqrt(pi n);  kinetic energy per electron = kF^2/2 = 1/r_s^2
In a semiconductor the units are the effective Bohr radius and Rydberg.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1, expit


def exchange_formula(n):
    return -(8 / 3) * np.sqrt(2 * n / np.pi)


def overlap(y):
    """Common area of two unit discs whose centres are 2y apart."""
    return 2 * (np.arccos(y) - y * np.sqrt(1 - y * y))


nodes, weights = np.polynomial.legendre.leggauss(40)
y_nodes, y_weights = (nodes + 1) / 2, weights / 2


def exchange_momentum(n, form_factor=None):
    """Integral over momentum transfer q = 2 kF y, optional thickness factor."""
    kf = np.sqrt(2 * np.pi * n)
    f = np.ones_like(y_nodes)
    if form_factor is not None:
        f = np.array([form_factor(2 * kf * y) for y in y_nodes])
    return -(2 * kf / np.pi) * np.sum(y_weights * overlap(y_nodes) * f)


# ---- disc overlap from chord lengths -------------------------------------
for y in (0.15, 0.5, 0.8):
    x = np.linspace(-1, 1 + 2 * y, 200001)
    half = np.minimum(1 - x**2, 1 - (x - 2 * y)**2)
    area = trapezoid(2 * np.sqrt(np.maximum(half, 0)), x)
    assert abs(area - overlap(y)) < 1e-5
overlap_integral = quad(lambda y: overlap(y) / 2, 0, 1)[0]
assert abs(overlap_integral - 2 / 3) < 1e-8

# ---- planar Coulomb transform, in-plane and for a height difference z ----
r = np.linspace(0, 400, 400001)
eta, q = 0.05, 0.7
damped = simpson(np.exp(-eta * r) * j0(q * r), x=r)
assert abs(damped - 1 / np.hypot(q, eta)) < 1e-6
back = quad(lambda k: np.exp(-0.3 * k) * j0(1.7 * k), 0, 120, limit=500)[0]
assert abs(back - 1 / np.hypot(1.7, 0.3)) < 1e-6

# ---- exchange hole: charge and Coulomb energy ----------------------------
x = np.linspace(1e-9, 2000, 1000001)
hole_charge = -2 * simpson(j1(x)**2 / x, x=x)
assert abs(hole_charge + 1) < 1e-3      # cut-off tail is about 3e-4
hole_integral = simpson((j1(x) / x)**2, x=x)
assert abs(hole_integral - 4 / (3 * np.pi)) < 1e-5
assert abs(-2 * np.sqrt(2 * np.pi) * hole_integral
           / exchange_formula(1.0) - 1) < 1e-5

# ---- explicit sums over plane waves in a periodic unit square ------------
# For a large Fermi disc the sum over 1/|integer vector| without q = 0 differs
# from the matching integral by nearly a constant, found here as
# (damped lattice sum) - (damped integral).
g = np.arange(-150, 151)
dist = np.hypot(*np.meshgrid(g, g))
dist = dist[dist > 0]
damp = 1e-3
lattice_constant = (np.sum(np.exp(-damp * dist**2) / dist)
                    - np.pi * np.sqrt(np.pi / damp))
box_n, box_raw, box_e = [], [], []
for radius in (8.5, 12.5, 17.5, 24.5):
    a, b = np.meshgrid(np.arange(-25, 26), np.arange(-25, 26))
    keep = a**2 + b**2 <= radius**2
    a, b = a[keep].astype(float), b[keep].astype(float)
    states = a.size
    d = np.hypot(a[:, None] - a[None, :], b[:, None] - b[None, :])
    np.fill_diagonal(d, np.inf)
    pair_sum = np.sum(1 / d) / states
    box_n.append(2 * states)
    box_raw.append(-pair_sum)
    box_e.append(-(pair_sum - lattice_constant))
    box_kinetic = (2 * np.pi)**2 * np.mean(a**2 + b**2)
box_n, box_e = np.array(box_n, float), np.array(box_e)
box_error = np.max(np.abs(box_e / exchange_formula(box_n) - 1))
box_power = np.polyfit(np.log(box_n), np.log(-box_e), 1)[0]
assert box_error < 0.01                 # finite size of the Fermi disc
assert abs(box_power - 0.5) < 0.01
assert abs(box_kinetic / (np.pi * box_n[-1]) - 1) < 0.005

# ---- GaAs well, rough typical parameters ---------------------------------
mass, eps_r, eps_barrier = 0.067, 12.9, 12.0
barrier_eV, width_nm, n_cm2 = 0.23, 10.0, 3e11
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
ryd_meV = sc.physical_constants['Rydberg constant times hc in eV'][0] * 1e3
a_star = bohr_nm * eps_r / mass
ry_star = ryd_meV * mass / eps_r**2
n = n_cm2 * 1e-14 * a_star**2
kf = np.sqrt(2 * np.pi * n)
rs = 1 / np.sqrt(np.pi * n)
fermi = kf**2 * ry_star
kinetic = fermi / 2
ex = exchange_momentum(n) * ry_star
assert abs(ex / (exchange_formula(n) * ry_star) - 1) < 1e-5
kf_si = np.sqrt(2 * np.pi * n_cm2 * 1e4)
ex_si = (-sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_r) * kf_si
         * hole_integral / sc.e * 1e3)  # no mass enters
assert abs(ex_si / ex - 1) < 1e-4

# ---- finite well: wavefunction, subbands, thickness ----------------------
h = 0.1
z = (np.arange(400) + 0.5) * h - 20
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18   # eV nm^2
potential = np.where(np.abs(z) < width_nm / 2, 0.0, barrier_eV)
levels, states = eigh_tridiagonal(
    2 * h2m / h**2 + potential, -h2m / h**2 * np.ones(z.size - 1),
    select='i', select_range=(0, 1))


def matching(e):
    k, kappa = np.sqrt(e / h2m), np.sqrt((barrier_eV - e) / h2m)
    return k * np.tan(k * width_nm / 2) - kappa


ground = brentq(matching, 1e-6, 0.9999 * h2m * (np.pi / width_nm)**2)
assert abs(levels[0] / ground - 1) < 0.01
spacing = (levels[1] - levels[0]) * 1e3
profile = states[:, 0]**2
gap = np.abs(z[:, None] - z[None, :]) / a_star


def form_factor(q):
    return profile @ np.exp(-q * gap) @ profile


ex_thick = exchange_momentum(n, form_factor) * ry_star
step = 1.05
power_thick = np.log(exchange_momentum(n * step, form_factor)
                     / exchange_momentum(n / step, form_factor)
                     ) / (2 * np.log(step))
assert abs(ex_thick) < abs(ex) and fermi < spacing
hartree = -4 * np.pi * n * (gap @ profile) * ry_star
bending = (np.interp(0, z, hartree)
           - np.interp(width_nm / 2, z, hartree))


# ---- correlation: Attaccalite-Moroni-Gori-Giorgi-Bachelet, unpolarised ---
def correlation(rs):
    a0, b0, c0 = -0.1925, 0.0863136, 0.0572384
    e0, f0, g0, h0 = 1.0022, -0.02069, 0.33997, 0.01747
    den = e0 * rs + f0 * rs**1.5 + g0 * rs**2 + h0 * rs**3
    num = b0 * rs + c0 * rs**2 - a0 * h0 * rs**3
    return 2 * (a0 + num * np.log1p(1 / den))          # hartree to Ry


# A dilute gas must come close to the energy of a classical square lattice.
dilute = 1e4
fluid = dilute * (exchange_formula(1 / (np.pi * dilute**2))
                  + correlation(dilute))
assert abs(fluid / (lattice_constant / np.sqrt(np.pi)) - 1) < 0.05
ec = correlation(rs) * ry_star


# ---- temperature: free-electron occupations, t = kT/E_F ------------------
def thermal_integral(t):
    mu = 1 + t * np.log(-np.expm1(-1 / t))
    k = np.linspace(0, np.sqrt(1 + 40 * t), 3000)
    s = np.linspace(0, 60, 1501)
    occupied = k * expit((mu - k**2) / t)
    assert abs(2 * trapezoid(occupied, k) - 1) < 1e-3
    density_matrix = trapezoid(occupied * j0(s[:, None] * k), k, axis=1)
    return simpson(density_matrix**2, x=s)


def exchange_thermal(n, kt):
    """n in effective units, kt in meV; result in meV."""
    t = kt / (2 * np.pi * n * ry_star)
    return -2 * np.sqrt(2 * np.pi * n) * thermal_integral(t) * ry_star


assert abs(thermal_integral(0.005) / (4 / (3 * np.pi)) - 1) < 2e-3
classical = np.sqrt(2 * np.pi / 20) / 8
assert abs(thermal_integral(20.0) / classical - 1) < 0.05
kt_cold, kt_room = [sc.k * T / sc.e * 1e3 for T in (4.2, 300.0)]
ex_cold = exchange_thermal(n, kt_cold)
ex_room = exchange_thermal(n, kt_room)
power_room = np.log(exchange_thermal(n * step, kt_room)
                    / exchange_thermal(n / step, kt_room)
                    ) / (2 * np.log(step))
assert 0.5 < power_room < 1.0
mu_room = fermi + kt_room * np.log(-np.expm1(-fermi / kt_room))
upper = np.log1p(np.exp((mu_room - spacing) / kt_room))
lower = np.log1p(np.exp(mu_room / kt_room))

# ---- printed numbers -----------------------------------------------------
print(f"overlap integral: {overlap_integral:.6f}")
print(f"hole integral of (J1/x)^2: {hole_integral:.6f}")
print(f"hole charge, cut at kF r = 2000: {hole_charge:.4f} electrons")
print(f"eps_x * r_s: {exchange_formula(1 / np.pi):.4f} Ry")
print(f"lattice constant, sum without q=0 minus integral: {lattice_constant:.4f}")
for count, raw, e in zip(box_n, box_raw, box_e):
    print(f"box N={count:.0f}: raw {raw:.3f}, corrected {e:.3f}, "
          f"formula {exchange_formula(count):.3f} Ry (unit box)")
print(f"box: largest deviation {100 * box_error:.3f} %")
print(f"box: fitted power of density {box_power:.4f}")
print(f"input mass: {mass} m_e; permittivity: {eps_r}")
print(f"input well width: {width_nm} nm; barrier: {barrier_eV} eV")
print(f"input density: {n_cm2:.2e} cm^-2")
print(f"effective Bohr radius: {a_star:.3f} nm")
print(f"effective Rydberg: {ry_star:.3f} meV")
print(f"density in effective units: {n:.4f} per a*^2")
print(f"kF: {kf / a_star:.4f} nm^-1; kF a*: {kf:.4f}")
print(f"r_s: {rs:.4f}")
print(f"Fermi energy: {fermi:.3f} meV")
print(f"kinetic energy per electron: {kinetic:.3f} meV")
print(f"exchange energy per electron: {ex:.3f} meV")
print(f"same from SI real-space integral: {ex_si:.3f} meV")
print(f"exchange/kinetic magnitude: {abs(ex) / kinetic:.3f}")
for factor in (0.25, 1.0, 4.0):
    print(f"density {factor * n_cm2:.2e} cm^-2: exchange "
          f"{exchange_momentum(factor * n) * ry_star:.3f} meV, "
          f"kinetic {factor * kinetic:.3f} meV")
print(f"finite-well ground level: {levels[0] * 1e3:.2f} meV")
print(f"subband spacing: {spacing:.1f} meV")
print(f"exchange with thickness: {ex_thick:.3f} meV")
print(f"thickness change of magnitude: {100 * (ex_thick / ex - 1):.1f} %")
print(f"local power of density with thickness: {power_thick:.3f}")
print(f"correlation energy per electron, zero thickness: {ec:.3f} meV")
print(f"correlation/exchange: {100 * ec / ex:.1f} %")
print(f"kT at 4.2 K: {kt_cold:.3f} meV; at 300 K: {kt_room:.2f} meV")
print(f"exchange free energy at 4.2 K, zero thickness: {ex_cold:.3f} meV")
print(f"4.2 K change of magnitude: {100 * (ex_cold / ex - 1):.2f} %")
print(f"exchange free energy at 300 K, zero thickness: {ex_room:.3f} meV")
print(f"300 K change of magnitude: {100 * (ex_room / ex - 1):.1f} %")
print(f"local power of density at 300 K: {power_room:.3f}")
print(f"second/first subband occupation, 300 K: {100 * upper / lower:.2f} %")
print(f"band bending, centre to well edge: {bending:.2f} meV")
print(f"input barrier permittivity: {eps_barrier}")
print(f"exchange rise if barrier permittivity held everywhere: "
      f"{100 * (eps_r / eps_barrier - 1):.1f} %")
print("no test failed")
```

Printed output:

```
overlap integral: 0.666667
hole integral of (J1/x)^2: 0.424413
hole charge, cut at kF r = 2000: -0.9997 electrons
eps_x * r_s: -1.2004 Ry
lattice constant, sum without q=0 minus integral: -3.9000
box N=450: raw -41.300, corrected -45.200, formula -45.135 Ry (unit box)
box N=978: raw -62.699, corrected -66.599, formula -66.539 Ry (unit box)
box N=1946: raw -90.004, corrected -93.904, formula -93.860 Ry (unit box)
box N=3770: raw -126.771, corrected -130.671, formula -130.641 Ry (unit box)
box: largest deviation 0.143 %
box: fitted power of density 0.4994
input mass: 0.067 m_e; permittivity: 12.9
input well width: 10.0 nm; barrier: 0.23 eV
input density: 3.00e+11 cm^-2
effective Bohr radius: 10.189 nm
effective Rydberg: 5.478 meV
density in effective units: 0.3114 per a*^2
kF: 0.1373 nm^-1; kF a*: 1.3988
r_s: 1.0110
Fermi energy: 10.719 meV
kinetic energy per electron: 5.359 meV
exchange energy per electron: -6.504 meV
same from SI real-space integral: -6.504 meV
exchange/kinetic magnitude: 1.214
density 7.50e+10 cm^-2: exchange -3.252 meV, kinetic 1.340 meV
density 3.00e+11 cm^-2: exchange -6.504 meV, kinetic 5.359 meV
density 1.20e+12 cm^-2: exchange -13.009 meV, kinetic 21.438 meV
finite-well ground level: 32.09 meV
subband spacing: 90.6 meV
exchange with thickness: -5.333 meV
thickness change of magnitude: -18.0 %
local power of density with thickness: 0.413
correlation energy per electron, zero thickness: -1.207 meV
correlation/exchange: 18.6 %
kT at 4.2 K: 0.362 meV; at 300 K: 25.85 meV
exchange free energy at 4.2 K, zero thickness: -6.485 meV
4.2 K change of magnitude: -0.30 %
exchange free energy at 300 K, zero thickness: -2.905 meV
300 K change of magnitude: -55.3 %
local power of density at 300 K: 0.939
second/first subband occupation, 300 K: 3.70 %
band bending, centre to well edge: 6.32 meV
input barrier permittivity: 12.0
exchange rise if barrier permittivity held everywhere: 7.5 %
no test failed
```
